# Supercell LAPW bases, folded k points and exact unfolding weights: a program that tests the result

```python
"""
Result under test: the LAPW+LO basis of an N-cell supercell at K is the union of
the primitive bases at N folded points k_j. A perfect supercell is therefore
block diagonal, and any supercell state psi has the exact unfolding weight
    w_j = <psi|P_j|psi>,  P_j = (1/N) sum_t exp(i k_j.t) T_t,
where (T_t f)(r) = f(r-t) and t runs over primitive translations in the supercell.
For equal spheres on ideal sites w_j is an interstitial block norm plus the norm
of the phase-summed sphere functions.
Model: simple cubic lattice, constant attractive well in each sphere, zero outside.
Symbols: q = wavevector of one LAPW, R = sphere radius, depth = well depth,
u, v = radial solution and its energy derivative, chi = s local orbital.
Internal units are Hartree atomic units; output is in eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.special import eval_legendre, spherical_jn

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10

a = 3.0 / ANG
R = 1.3 / ANG
cutoff = 4.5 * ANG
host_depth, defect_depth = 10.0 / EV, 16.0 / EV
energy_parameter, lo_energy = 0.0, 60.0 / EV
lmax = 10

primitive = a * np.eye(3)
multiplier = np.array([[2, 1, 0], [-1, 2, 0], [0, 0, 1]])
supercell = multiplier @ primitive
N = int(round(np.linalg.det(multiplier)))
sites = np.array([[m * a, 0.0, 0.0] for m in range(N)])


def reciprocal(cell):
    return 2 * np.pi * np.linalg.inv(cell).T


b_prim, b_super = reciprocal(primitive), reciprocal(supercell)
K = np.array([0.2, 0.1, 0.1]) @ b_super
folded = np.array([K + j * b_super[0] for j in range(N)])
folded -= np.rint(folded @ np.linalg.inv(b_prim)) @ b_prim

nodes, node_weights = np.polynomial.legendre.leggauss(40)
r_grid = 0.5 * R * (nodes + 1)
dr = 0.5 * R * node_weights


def enumerate_waves(b, k, limit, shifted=True):
    """Wavevectors k+n.b with the cutoff on k+n.b, or on n.b if not shifted."""
    span = np.arange(-12, 13)
    n = np.array(np.meshgrid(span, span, span, indexing="ij")).reshape(3, -1).T
    g = n @ b
    length = np.linalg.norm(g + k if shifted else g, axis=1)
    keep = length <= limit
    return g[keep] + k, n[keep]


def as_set(q):
    return set(map(tuple, np.rint(q * a / (2 * np.pi) * 1000).astype(int)))


def radial(l, depth, energy, r):
    """u, du/dr, v, dv/dr for a constant well; v = du/dE."""
    kappa = np.sqrt(2 * (energy + depth))
    x = kappa * r
    j = spherical_jn(l, x)
    dj = spherical_jn(l, x, derivative=True)
    ddj = -2 * dj / x - (1 - l * (l + 1) / x**2) * j
    return j, kappa * dj, r * dj / kappa, dj / kappa + r * ddj


def match(l, depth, q_length):
    u, du, v, dv = radial(l, depth, energy_parameter, R)
    value = spherical_jn(l, q_length * R)
    slope = q_length * spherical_jn(l, q_length * R, derivative=True)
    return np.linalg.solve(np.array([[u, v], [du, dv]]), np.array([value, slope]))


def local_orbital(depth, r):
    """Normalized s radial function with zero value and slope at R."""
    u, du, v, dv = radial(0, depth, energy_parameter, R)
    u2, du2, _, _ = radial(0, depth, lo_energy, R)
    ca, cb = np.linalg.solve(np.array([[u, v], [du, dv]]), np.array([-u2, -du2]))

    def raw(x):
        p, dp, s, ds = radial(0, depth, energy_parameter, x)
        p2, dp2, _, _ = radial(0, depth, lo_energy, x)
        return ca * p + cb * s + p2, ca * dp + cb * ds + dp2

    norm = np.sqrt(np.sum(raw(r_grid)[0] ** 2 * r_grid**2 * dr))
    chi, dchi = raw(r)
    return chi / norm, dchi / norm


def sphere_transform(x):
    """Integral of exp(i x.r) over one sphere, for wavevector length x."""
    y = np.maximum(x * R, 1e-5)
    return 4 * np.pi * R**3 * spherical_jn(1, y) / y


def build(cell, positions, basis_depths, well_depths, q):
    """Overlap, Hamiltonian and sphere data for LAPWs q plus one LO per site."""
    volume = abs(np.linalg.det(cell))
    nq, ns = len(q), len(positions)
    nb = nq + ns
    length = np.linalg.norm(q, axis=1)
    direction = np.vstack([q / length[:, None], np.tile([0.0, 0.0, 1.0], (ns, 1))])
    cosine = np.clip(direction @ direction.T, -1, 1)
    f = np.zeros((lmax + 1, ns, nb, len(r_grid)), complex)
    df = np.zeros_like(f)
    for s in range(ns):
        phase = np.exp(1j * q @ positions[s])[:, None]
        for l in range(lmax + 1):
            A, B = match(l, basis_depths[s], length)
            u, du, v, dv = radial(l, basis_depths[s], energy_parameter, r_grid)
            f[l, s, :nq] = phase * (np.outer(A, u) + np.outer(B, v))
            df[l, s, :nq] = phase * (np.outer(A, du) + np.outer(B, dv))
        chi, dchi = local_orbital(basis_depths[s], r_grid)
        f[0, s, nq + s] = chi * np.sqrt(volume / (4 * np.pi))
        df[0, s, nq + s] = dchi * np.sqrt(volume / (4 * np.pi))
    distance = np.linalg.norm(q[:, None] - q[None], axis=2)
    structure = sum(np.outer(np.exp(-1j * q @ p), np.exp(1j * q @ p))
                    for p in positions)
    step = np.eye(nq) - structure * sphere_transform(distance) / volume
    S = np.zeros((nb, nb), complex)
    H = np.zeros_like(S)
    S[:nq, :nq] = step
    H[:nq, :nq] = 0.5 * (q @ q.T) * step
    angular = [4 * np.pi * (2 * l + 1) * eval_legendre(l, cosine) / volume
               for l in range(lmax + 1)]
    for l in range(lmax + 1):
        for s in range(ns):
            p, dp = f[l, s], df[l, s]
            overlap = (p.conj() * (dr * r_grid**2)) @ p.T
            kinetic = 0.5 * ((dp.conj() * (dr * r_grid**2)) @ dp.T
                             + l * (l + 1) * (p.conj() * dr) @ p.T)
            S += angular[l] * overlap
            H += angular[l] * (kinetic - well_depths[s] * overlap)
    return S, H, f, step, angular


def weight_matrices(f, step, angular, coset):
    """Matrices of P_j: interstitial block plus phase-summed sphere functions."""
    result = []
    nq = len(coset)
    for k in folded:
        phase = np.exp(-1j * sites @ k) / np.sqrt(N)
        summed = np.einsum("s,lsbr->lbr", phase, f)
        W = np.zeros((nq + N, nq + N), complex)
        j = len(result)
        W[:nq, :nq] = step * np.outer(coset == j, coset == j)
        for l in range(lmax + 1):
            W += angular[l] * ((summed[l].conj() * (dr * r_grid**2)) @ summed[l].T)
        result.append(W)
    return np.array(result)


def expectation(matrices, c):
    """Rows: states; columns: folded points."""
    return np.array([np.sum(c.conj() * (W @ c), axis=0).real for W in matrices]).T


mesh = (40, 40, 18)


def periodic_field(c, depths, q):
    """exp(-iK.r) psi(r) on a uniform supercell mesh for each column of c."""
    volume = abs(np.linalg.det(supercell))
    fractions = np.array(np.meshgrid(*[np.arange(n) / n for n in mesh],
                                     indexing="ij")).reshape(3, -1).T
    r = fractions @ supercell
    cell_index = np.rint(r / a).astype(int)
    rho = r - a * cell_index
    distance = np.linalg.norm(rho, axis=1)
    inside = distance < R
    site_class = (cell_index[:, 0] + 3 * cell_index[:, 1]) % N
    nq = len(q)
    length = np.linalg.norm(q, axis=1)
    psi = np.zeros((len(r), c.shape[1]), complex)
    psi[~inside] = np.exp(1j * r[~inside] @ q.T) @ c[:nq] / np.sqrt(volume)
    for s in range(N):
        pick = inside & (site_class == s)
        d = np.maximum(distance[pick], 1e-6)
        cosine = np.clip((rho[pick] / d[:, None]) @ (q / length[:, None]).T, -1, 1)
        amplitude = np.exp(1j * q @ sites[s])[:, None] * c[:nq]
        local = np.zeros((len(d), c.shape[1]), complex)
        previous, current = np.zeros_like(cosine), np.ones_like(cosine)
        for l in range(lmax + 1):
            A, B = match(l, depths[s], length)
            u, _, v, _ = radial(l, depths[s], energy_parameter, d)
            local += (2 * l + 1) * 1j**l * (
                u[:, None] * (current @ (A[:, None] * amplitude))
                + v[:, None] * (current @ (B[:, None] * amplitude)))
            previous, current = current, (
                (2 * l + 1) * cosine * current - l * previous) / (l + 1)
        local /= np.sqrt(volume)
        chi = local_orbital(depths[s], d)[0]
        local += chi[:, None] * c[nq + s] / np.sqrt(4 * np.pi)
        bloch = np.exp(1j * (a * cell_index[pick] - sites[s]) @ K)
        psi[pick] = bloch[:, None] * local
    psi *= np.exp(-1j * r @ K)[:, None]
    return psi.reshape(mesh + (c.shape[1],))


def translated_weights(field):
    """Weights from the definition of P_j, by shifting the wavefunction."""
    norm = np.mean(abs(field) ** 2, axis=(0, 1, 2))
    total = np.zeros((field.shape[3], N), complex)
    for t in sites:
        shift = np.rint(t @ np.linalg.inv(supercell) * np.array(mesh)).astype(int)
        moved = np.roll(field, tuple(shift), axis=(0, 1, 2))
        overlap = np.exp(-1j * K @ t) * np.mean(field.conj() * moved, axis=(0, 1, 2))
        total += np.outer(overlap, np.exp(1j * folded @ t)) / N
    assert np.max(abs(total.imag)) < 1e-9
    return total.real / norm[:, None], norm * abs(np.linalg.det(supercell))


def fourier_weights(field):
    power = abs(np.fft.fftn(field, axes=(0, 1, 2))) ** 2
    n1, n2, _ = np.meshgrid(*[np.arange(n) for n in mesh], indexing="ij")
    label = (n1 + 2 * n2) % N
    w = np.array([power[label == j].sum(axis=0) for j in range(N)]).T
    return w / w.sum(axis=1)[:, None]


# Wavevector sets are enumerated separately on the two reciprocal lattices.
q, indices = enumerate_waves(b_super, K, cutoff)
coset = (indices[:, 0] + 2 * indices[:, 1]) % N
primitive_q = [enumerate_waves(b_prim, k, cutoff)[0] for k in folded]
for j in range(N):
    assert as_set(q[coset == j]) == as_set(primitive_q[j])
assert len(set().union(*[as_set(x) for x in primitive_q])) == len(q)
assert sum(len(x) for x in primitive_q) == len(q)
wrong_super = as_set(enumerate_waves(b_super, K, cutoff, False)[0])
wrong_union = set().union(*[as_set(enumerate_waves(b_prim, k, cutoff, False)[0])
                            for k in folded])
cutoff_mismatch = len(wrong_super ^ wrong_union)
assert cutoff_mismatch > 0

# Perfect supercell against separate primitive calculations.
host = np.full(N, host_depth)
S, H, f, step, angular = build(supercell, sites, host, host, q)
to_bloch = np.eye(len(q) + N, dtype=complex)
to_bloch[len(q):, len(q):] = np.exp(1j * sites @ folded.T) / np.sqrt(N)
labels = np.concatenate([coset, np.arange(N)])
off_block = labels[:, None] != labels[None]


def bloch_form(matrix):
    return to_bloch.conj().T @ matrix @ to_bloch


leak_S = np.max(abs(bloch_form(S)[off_block]))
leak_H = np.max(abs(bloch_form(H)[off_block]))
assert leak_S < 1e-10 and leak_H < 1e-10
super_energy, super_c = eigh(H, S)
primitive_energy = []
for x in primitive_q:
    Sp, Hp = build(primitive, np.zeros((1, 3)), host[:1], host[:1], x)[:2]
    primitive_energy.append(eigh(Hp, Sp, eigvals_only=True))
spectrum_error = np.max(abs(super_energy - np.sort(np.concatenate(primitive_energy))))
assert spectrum_error < 1e-8
host_W = weight_matrices(f, step, angular, coset)
perfect_w = expectation(host_W, super_c[:, :N])
assert np.min(perfect_w.max(axis=1)) > 1 - 1e-8

# Plane waves without augmentation check the LAPW energies themselves.
plane_error = 0.0
for j, k in enumerate(folded):
    p = enumerate_waves(b_prim, k, 10.0 * ANG)[0]
    gap = np.linalg.norm(p[:, None] - p[None], axis=2)
    Hpw = np.diag(0.5 * np.sum(p**2, axis=1)) - host_depth * sphere_transform(gap) / a**3
    lowest = eigh(Hpw, eigvals_only=True, subset_by_index=[0, 0])[0]
    plane_error = max(plane_error, abs(lowest - primitive_energy[j][0]))
assert plane_error * EV < 0.05

# One deeper well, with radial functions adapted to it.
defect = host.copy()
defect[0] = defect_depth
Sd, Hd, fd, stepd, angulard = build(supercell, sites, defect, defect, q)
energy_d, c_d = eigh(Hd, Sd)
c_d = c_d[:, :N]
W_d = weight_matrices(fd, stepd, angulard, coset)
assert np.max(abs(W_d.sum(axis=0) - Sd)) < 1e-10
exact_w = expectation(W_d, c_d)
single = np.zeros((len(q) + N, 1), complex)
smallest = int(np.argmin(np.linalg.norm(q, axis=1)))
single[smallest] = 1
field_d = periodic_field(np.hstack([c_d, single]), defect, q)
grid_w, grid_norm = translated_weights(field_d)
pw_w = fourier_weights(field_d)
grid_error = np.max(abs(grid_w[:N] - exact_w))
fourier_error = np.max(abs(pw_w[:N] - exact_w))
norm_error = np.max(abs(grid_norm[:N] - 1))
# The uniform mesh resolves the curvature jump at sphere surfaces only approximately.
assert grid_error < 1e-3 and fourier_error < 1e-3 and norm_error < 2e-3
own = coset[smallest]
leak_grid = 1 - grid_w[N, own]
leak_formula = 1 - (W_d[own][smallest, smallest] / Sd[smallest, smallest]).real
assert leak_formula > 1e-5
assert abs(leak_grid - leak_formula) < 0.1 * leak_formula


def block_norms(overlap, c):
    transformed = to_bloch.conj().T @ c
    blocks = bloch_form(overlap)
    return np.array([np.sum(transformed[labels == j].conj()
                            * (blocks[np.ix_(labels == j, labels == j)]
                               @ transformed[labels == j]), axis=0).real
                     for j in range(N)]).T


block_w = block_norms(Sd, c_d)
coefficient_w = np.array([np.sum(abs(c_d[:len(q)][coset == j]) ** 2, axis=0)
                          for j in range(N)]).T
coefficient_w /= coefficient_w.sum(axis=1)[:, None]
block_error = np.max(abs(block_w - exact_w))
coefficient_error = np.max(abs(coefficient_w - exact_w))
assert block_error > 1e-3 and coefficient_error > 1e-3

# Control: defect potential, but host radial functions in every sphere.
Sc, Hc = build(supercell, sites, host, defect, q)[:2]
energy_c, c_c = eigh(Hc, Sc)
c_c = c_c[:, :N]
coupling = np.max(abs(bloch_form(Hc)[off_block]))
control_block = block_norms(Sc, c_c)
field_c = periodic_field(np.hstack([c_c, single]), host, q)
control_grid, _ = translated_weights(field_c)
control_error = np.max(abs(control_block - control_grid[:N]))
host_leak = abs(1 - control_grid[N, own])
assert control_error < 1e-3 and host_leak < 1e-9 and coupling * EV > 1e-3


def row(values):
    return " ".join(f"{x:.4f}" for x in values)


print(f"lattice constant {a * ANG:.2f} angstrom; sphere radius {R * ANG:.2f} angstrom")
print(f"cutoff {cutoff / ANG:.2f} 1/angstrom; R*cutoff {R * cutoff:.3f}; lmax {lmax}")
print(f"well depths: host {host_depth * EV:.1f} eV, defect {defect_depth * EV:.1f} eV")
print(f"energy parameters: LAPW {energy_parameter * EV:.1f} eV, LO {lo_energy * EV:.1f} eV")
print(f"primitive cells N = {N}; supercell LAPWs {len(q)}; local orbitals {N}")
print("K in units of 2pi/a:", row(K * a / (2 * np.pi)))
for j in range(N):
    print(f"k_{j} (2pi/a): {row(folded[j] * a / (2 * np.pi))}; LAPWs {len(primitive_q[j])};"
          f" lowest energy {primitive_energy[j][0] * EV:.4f} eV")
print(f"wavevectors mismatched if cutoff acts on g and G: {cutoff_mismatch}")
print(f"perfect cell, largest off-block overlap: {leak_S:.1e}")
print(f"perfect cell, largest off-block Hamiltonian element: {leak_H * EV:.1e} eV")
print(f"largest supercell-primitive energy difference: {spectrum_error * EV:.1e} eV")
print(f"largest LAPW-plane-wave lowest-band difference: {plane_error * EV:.5f} eV")
print("perfect cell, five lowest energies (eV):", row(super_energy[:N] * EV))
print(f"perfect cell, smallest dominant weight: {np.min(perfect_w.max(axis=1)):.10f}")
print("defect cell: energy and exact weights at k_0 ... k_4")
for n in range(N):
    print(f"state {n + 1}: {energy_d[n] * EV:.4f} eV; weights {row(exact_w[n])};"
          f" sum {exact_w[n].sum():.6f}")
print("state 1 weights from translated wavefunction:", row(grid_w[0]))
print("state 1 weights from full Fourier sums:", row(pw_w[0]))
print("state 1 block norms:", row(block_w[0]), f"; sum {block_w[0].sum():.4f}")
print("state 1 normalized squared LAPW coefficients:", row(coefficient_w[0]))
print(f"largest error, formula against translations: {grid_error:.1e}")
print(f"largest error, formula against Fourier sums: {fourier_error:.1e}")
print(f"largest grid normalization error: {norm_error:.1e}")
print(f"largest block-norm weight error, five states: {block_error:.4f}")
print(f"largest squared-coefficient weight error, five states: {coefficient_error:.4f}")
print(f"weight lost by shortest-q LAPW, defect radial functions: {leak_formula:.6f}")
print(f"same loss from translated function: {leak_grid:.6f}")
print(f"same loss with host radial functions: {host_leak:.1e}")
print(f"control, largest off-block Hamiltonian element: {coupling * EV:.4f} eV")
print("control, five lowest energies (eV):", row(energy_c[:N] * EV))
print("control, state 1 block norms:", row(control_block[0]))
print(f"control, largest block-norm error against translations: {control_error:.1e}")
print("verified")
```

It prints:

```
lattice constant 3.00 angstrom; sphere radius 1.30 angstrom
cutoff 4.50 1/angstrom; R*cutoff 5.850; lmax 10
well depths: host 10.0 eV, defect 16.0 eV
energy parameters: LAPW 0.0 eV, LO 60.0 eV
primitive cells N = 5; supercell LAPWs 205; local orbitals 5
K in units of 2pi/a: 0.0600 0.0800 0.1000
k_0 (2pi/a): 0.0600 0.0800 0.1000; LAPWs 38; lowest energy -4.0680 eV
k_1 (2pi/a): 0.4600 0.2800 0.1000; LAPWs 43; lowest energy -0.4430 eV
k_2 (2pi/a): -0.1400 0.4800 0.1000; LAPWs 41; lowest energy -1.2125 eV
k_3 (2pi/a): 0.2600 -0.3200 0.1000; LAPWs 43; lowest energy -1.7136 eV
k_4 (2pi/a): -0.3400 -0.1200 0.1000; LAPWs 40; lowest energy -2.3236 eV
wavevectors mismatched if cutoff acts on g and G: 60
perfect cell, largest off-block overlap: 1.7e-15
perfect cell, largest off-block Hamiltonian element: 3.6e-14 eV
largest supercell-primitive energy difference: 1.6e-12 eV
largest LAPW-plane-wave lowest-band difference: 0.00352 eV
perfect cell, five lowest energies (eV): -4.0680 -2.3236 -1.7136 -1.2125 -0.4430
perfect cell, smallest dominant weight: 1.0000000000
defect cell: energy and exact weights at k_0 ... k_4
state 1: -6.2871 eV; weights 0.4961 0.0909 0.1181 0.1277 0.1672; sum 1.000000
state 2: -3.3524 eV; weights 0.4862 0.0360 0.0741 0.1070 0.2968; sum 1.000000
state 3: -2.1117 eV; weights 0.0117 0.0212 0.0460 0.4439 0.4773; sum 1.000000
state 4: -1.5184 eV; weights 0.0058 0.0482 0.5988 0.2935 0.0537; sum 1.000000
state 5: -0.7489 eV; weights 0.0041 0.7952 0.1633 0.0283 0.0091; sum 1.000000
state 1 weights from translated wavefunction: 0.4961 0.0909 0.1181 0.1277 0.1672
state 1 weights from full Fourier sums: 0.4961 0.0909 0.1181 0.1277 0.1672
state 1 block norms: 0.5047 0.0989 0.1264 0.1361 0.1760 ; sum 1.0421
state 1 normalized squared LAPW coefficients: 0.4724 0.0990 0.1239 0.1345 0.1702
largest error, formula against translations: 1.1e-07
largest error, formula against Fourier sums: 1.1e-07
largest grid normalization error: 5.9e-06
largest block-norm weight error, five states: 0.0099
largest squared-coefficient weight error, five states: 0.0238
weight lost by shortest-q LAPW, defect radial functions: 0.001751
same loss from translated function: 0.001751
same loss with host radial functions: 0.0e+00
control, largest off-block Hamiltonian element: 1.2000 eV
control, five lowest energies (eV): -6.2929 -3.3526 -2.1117 -1.5184 -0.7488
control, state 1 block norms: 0.4958 0.0909 0.1182 0.1277 0.1673
control, largest block-norm error against translations: 7.6e-08
verified
```
